# Choosing the Strain Amplitude When Fitting Elastic Constants

## Two ways to spoil a curvature

An elastic constant is a second derivative of energy with respect to strain. A computed energy carries a small error, and the fit divides that error by the square of the strain amplitude. In the model crystal treated below, one energy has a standard deviation of $6.8\times10^{-8}$ hartree. With strains of $\pm0.001$, this becomes a curvature error of $0.17$ hartree per cell, while the uniaxial curvature itself is $0.433$. The constant is uncertain by 39 percent although every energy looks well converged. With strains of $\pm0.08$ the noise is negligible, but anharmonic terms make the three-point curvature about 8 percent too large.

Between these failures lies an amplitude that can be calculated from two quantities: the scatter of the energies and the first even derivative that the fit does not remove.

## From strain energy to elastic constants

Let $\eta$ be the Lagrangian strain. A bond vector $\boldsymbol\ell_0$ acquires the squared length $\boldsymbol\ell_0^{\mathsf T}(1+2\eta)\boldsymbol\ell_0$. For a cubic crystal at zero stress, the energy density to second order is

$$
\frac{E-E_0}{V}=\tfrac12C_{11}(\eta_1^2+\eta_2^2+\eta_3^2)
+C_{12}(\eta_1\eta_2+\eta_2\eta_3+\eta_3\eta_1)
+\tfrac12C_{44}(\eta_4^2+\eta_5^2+\eta_6^2).
$$

Here $V$ is the unstrained cell volume, $\eta_1=\eta_{xx}$, and $\eta_4=2\eta_{yz}$, with the other components defined likewise. Along a path with one parameter $\delta$, write

$$
E(\delta)=\sum_{n\ge0}\frac{A_n}{n!}\delta^n .
$$

Three paths suffice:

- Uniaxial, $\eta_1=\delta$: $A_2^{u}=VC_{11}$.
- Hydrostatic, $\eta_1=\eta_2=\eta_3=\delta$: the density is $(\tfrac32C_{11}+3C_{12})\delta^2$, so $A_2^{h}=V(3C_{11}+6C_{12})$.
- Shear, $\eta_4=\delta$: $A_2^{s}=VC_{44}$.

Zero stress matters because strain measures differ at second order. If a uniaxial stretch is $1+\epsilon$, then $1+2\delta=(1+\epsilon)^2$ and $\delta=\epsilon+\epsilon^2/2$. A linear term $A_1\delta$ would add $A_1$ to the second derivative with respect to $\epsilon$. At zero stress $A_1=0$, and both measures give the same $A_2$.

They do not give the same $A_4$. Collecting the $\epsilon^4$ terms from $A_2\delta^2/2$, $A_3\delta^3/6$ and $A_4\delta^4/24$ gives $A_2/8+A_3/4+A_4/24$, so the fourth derivative with respect to $\epsilon$ is $A_4+6A_3+3A_2$. The best amplitude therefore belongs to a stated strain measure. Lagrangian strain is used throughout.

## What a symmetric fit retains

Take energies at $\delta_j=hx_j$, where the nodes $x_j$ are symmetric about zero and the largest is 1. Fit $\sum_{n=0}^{p}c_nx^n$ by least squares, with even $p$ and at least $p+1$ distinct nodes. With $X_{jn}=x_j^n$, the coefficients are $c=(X^{\mathsf T}X)^{-1}X^{\mathsf T}E$. Since $x=\delta/h$, the estimated curvature is $2c_2/h^2$, a linear combination of the energies:

$$
\hat A_2=\frac1{h^2}\sum_jw_jE(hx_j),\qquad
w_j=2\left[(X^{\mathsf T}X)^{-1}X^{\mathsf T}\right]_{2j}.
$$

Because $(X^{\mathsf T}X)^{-1}X^{\mathsf T}X=1$, the weights obey

$$
\sum_jw_jx_j^n=2\delta_{n2},\qquad 0\le n\le p,
$$

where $\delta_{n2}$ is the Kronecker symbol. Symmetry gives more. The element $(X^{\mathsf T}X)_{mn}=\sum_jx_j^{m+n}$ vanishes when $m+n$ is odd, so even and odd coefficients are fitted separately. The weights for $c_2$ are then even in $x_j$, and all their odd moments vanish. The cubic derivative $A_3$ does not enter, whether or not odd powers are included in the fit.

Let the computed energies contain errors $\mu+\xi_j$, with common mean $\mu$ and independent $\xi_j$ of zero mean and variance $s^2$. Inserting the expansion of $E$ gives

$$
\hat A_2-A_2=b\,h^p+O(h^{p+2})+\frac1{h^2}\sum_jw_j\xi_j,
\qquad
b=\frac{A_{p+2}}{(p+2)!}\sum_jw_jx_j^{p+2}.
$$

The mean $\mu$ has disappeared because $\sum_jw_j=0$. Independence makes the variance of the last term $\kappa^2s^2/h^4$, with $\kappa^2=\sum_jw_j^2$.

**Three points, $p=2$.** For $x=(-1,0,1)$ the weights are $(1,-2,1)$. Thus $b=2A_4/24=A_4/12$ and $\kappa^2=6$.

**Five points, $p=4$.** For $x=(-1,-\frac12,0,\frac12,1)$ call the weights $(\alpha,\beta,\gamma,\beta,\alpha)$. The moments of order 0, 2 and 4 require

$$
2\alpha+2\beta+\gamma=0,\qquad 2\alpha+\tfrac12\beta=2,\qquad 2\alpha+\tfrac18\beta=0 .
$$

Subtracting the third from the second gives $\frac38\beta=2$, so $\beta=\frac{16}3$, $\alpha=-\frac13$ and $\gamma=-10$. The sixth moment is $2\alpha+2\beta/64=-\frac12$, hence $b=-A_6/1440$. The noise factor is $\kappa^2=2(\frac19+\frac{256}9)+100=\frac{1414}9$, or $\kappa=12.53$.

**Five points, $p=2$.** The same nodes can be fitted by a quadratic. The regression on $x^2$ gives weights $\frac17(8,-4,-8,-4,8)$, so $\kappa^2=\frac{32}7$, the fourth moment is $\frac{31}{14}$ and $b=\frac{31}{336}A_4$. This case shows below what additional points achieve without a higher degree.

## The best amplitude

At leading order, the mean square error is

$$
M(h)=b^2h^{2p}+\kappa^2s^2h^{-4}.
$$

For $b\ne0$, its derivative is $2pb^2h^{2p-1}-4\kappa^2s^2h^{-5}$. Multiplication by $h^5$ leaves an increasing function of $h$ with a single zero, which is therefore the minimum:

$$
\boxed{h_*=\left(\frac{2\kappa^2s^2}{p\,b^2}\right)^{1/(2p+4)}}
$$

At this point

$$
b^2h_*^{2p}=\frac2p\,\frac{\kappa^2s^2}{h_*^4}.
$$

Bias and noise are equal for $p=2$; for $p=4$ the squared bias is half the variance. Since $h_*\propto s^{1/(p+2)}$, the best root-mean-square (RMS) error scales as $h_*^p\propto s^{p/(p+2)}$: as $s^{1/2}$ for a quadratic and $s^{2/3}$ for a quartic.

For three points the rule reduces to

$$
h_*=\left(\frac{12\sqrt6\,s}{|A_4|}\right)^{1/4}.
$$

The fourth root makes the choice forgiving. For an amplitude $\lambda h_*$ with $p=2$, the two equal parts of $M$ change by $\lambda^4$ and $\lambda^{-4}$:

$$
\frac{M(\lambda h_*)}{M(h_*)}=\frac{\lambda^4+\lambda^{-4}}2 .
$$

If $A_4$ or $s$ is wrong by a factor of 2, then $\lambda^4$ is 2 or $\frac12$. The ratio is $1.25$, and the RMS error rises by 12 percent. A wrong amplitude is less forgiving: a factor of 2 in $h$ raises the RMS error by 2.8.

For $p=2$ the minimum is $M(h_*)=2|b|\kappa s$. Comparing the two quadratic designs through $|b|\kappa$ gives $0.1973|A_4|$ for five points and $0.2041|A_4|$ for three. The two extra energies lower the best RMS error by less than 2 percent. A much larger gain is possible when the fit to these five nodes also removes the quartic term, as shown below for the crystal.

The expansion has to be checked at the chosen amplitude. For three points the next bias term is $A_6h^4/360$, and its ratio to the leading one is $A_6h^2/(30A_4)$. This ratio must be small. If $A_4$ vanishes by accident, the sixth-order term controls the bias and the boxed formula with $p=2$ no longer applies.

## Where the noise comes from

The test crystal has the CsCl structure, with two orbitals and two electrons per cell. It is a mean-field model with round parameters and represents no particular material. Long-range Coulomb energy and correlation beyond mean field are left out. Both atoms are inversion centres, so homogeneous strain exerts no force on the internal coordinates.

Let $m$ be the electron number on the lower site minus that on the upper site. The bare levels are $\pm\Delta_0$ with $\Delta_0=0.2$ hartree, and the charging energy is $Um^2/4$ with $U=0.1$ hartree. An input $m_{\rm in}$ gives levels $\pm\Delta$, where $\Delta=\Delta_0-Um_{\rm in}/2$. Hopping to the eight neighbours gives

$$
f(\mathbf k)=2\sum_{i=1}^{4}t_i\cos(\mathbf k\cdot\mathbf d_i),\qquad
R(\mathbf k)=\sqrt{\Delta^2+f^2},
$$

with one term for each pair of opposite bonds $\pm\mathbf d_i$. The bands lie at $\pm R$. With $r_0=5$ bohr, the hopping is $t=0.04\,e^{-3(r/r_0-1)}$ hartree. Eight nearest-neighbour and six second-neighbour pairs per cell repel with $\phi(r)=0.004\,e^{-12(r/r_0-1)}$ hartree.

Filling the lower band with two electrons gives, with $\langle\cdot\rangle$ the average over the $k$-mesh,

$$
m_{\rm out}=2\left\langle\frac{\Delta}{R}\right\rangle,\qquad
T=-2\left\langle\frac{f^2}{R}\right\rangle,\qquad
E_{\rm el}=T-\Delta_0m_{\rm out}+\frac U4m_{\rm out}^2 .
$$

Differentiation with respect to $\Delta$ gives $m_{\rm out}'=2\langle f^2/R^3\rangle$ and $T'=2\langle f^2\Delta/R^3\rangle=\Delta\,m_{\rm out}'$. Therefore

$$
\frac{dE_{\rm el}}{d\Delta}
=\left(\Delta-\Delta_0+\frac U2m_{\rm out}\right)m_{\rm out}'
=\frac U2\,(m_{\rm out}-m_{\rm in})\,m_{\rm out}' .
$$

The slope vanishes when the residual $m_{\rm out}-m_{\rm in}$ vanishes. Since $m_{\rm out}'>0$, the bracket increases with $\Delta$, so this stationary point is a minimum. An unfinished cycle gives an energy that is too high, by an amount quadratic in the residual near convergence.

Noise is produced by starting each calculation from a random $m_{\rm in}$ between 1 and 2, mixing with a random factor between 0.2 and 0.5, and stopping when the residual is below $10^{-2}$. In 3000 unstrained runs the energy error has mean $\mu=2.05\times10^{-7}$ hartree and standard deviation $s=6.80\times10^{-8}$ hartree. With a limit of $10^{-3}$, the standard deviation is $6.75\times10^{-10}$ hartree. A tenfold smaller residual thus gives about a hundredfold smaller scatter, as the quadratic law requires.

The mean cancels only if all strains are treated alike. Suppose that the unstrained energy is converged tightly and the strained ones loosely. The three-point formula then acquires a false curvature

$$
\frac{\mu+\mu-2\cdot0}{h^2}=\frac{2\mu}{h^2}.
$$

At $h=0.0133$ this is $2.32\times10^{-3}$ hartree per cell; the simulated value is $2.33\times10^{-3}$. Improving one energy alone has introduced an error larger than the best RMS error found below.

## The amplitude tested on the crystal

The zero-stress lattice constant is $a=5.920$ bohr, and $V=207.46$ bohr$^3$. Tightly converged energies supply reference derivatives for the same model and $k$-mesh.

One combination of constants has an independent closed form. Under $\eta={\rm diag}(\delta,-\delta,0)$, a nearest-neighbour bond has squared length $\frac{a^2}4[(1+2\delta)+(1-2\delta)+1]=\frac34a^2$. It does not change, so neither do the hopping and the nearest-neighbour repulsion. There remain two second-neighbour pairs per cell along each axis:

$$
E={\rm const}+2\phi\!\left(a\sqrt{1+2\delta}\right)+2\phi\!\left(a\sqrt{1-2\delta}\right).
$$

At $\delta=0$, the length $a\sqrt{1+2\delta}$ has first derivative $a$ and second derivative $-a$. Each $\phi$ therefore has second derivative $a^2\phi''(a)-a\phi'(a)$, and the total is four times this. The elastic energy density on this path is $(C_{11}-C_{12})\delta^2$, whose second derivative is $2(C_{11}-C_{12})$. Hence

$$
C_{11}-C_{12}=\frac2V\left[a^2\phi''(a)-a\phi'(a)\right]
=9.1607\times10^{-4}\ \text{hartree/bohr}^3,
$$

which agrees with the reference derivatives to the digits shown.

For uniaxial strain, $A_2=0.4327$ and $A_4=63.64$ hartree per cell. The three-point rule gives

$$
h_*=\left(\frac{12\times2.4495\times6.803\times10^{-8}}{63.64}\right)^{1/4}=0.01331 .
$$

Bias and noise are then both $9.40\times10^{-4}$ hartree per cell, and their combined RMS value is $1.33\times10^{-3}$, or 0.31 percent of $A_2$. Samples of 3000 fits at each amplitude gave:

| $h$ | predicted RMS ($10^{-3}$ hartree) | simulated RMS ($10^{-3}$ hartree) |
|---|---|---|
| 0.0067 | 3.77 | 3.83 |
| 0.0093 | 1.97 | 2.02 |
| 0.0133 | 1.33 | 1.33 |
| 0.0186 | 1.90 | 1.91 |
| 0.0266 | 3.77 | 3.80 |

The smallest error occurs at the calculated amplitude, and halving or doubling it raises the simulated error by a factor of 2.9, close to the predicted 2.8. With $A_6=2.02\times10^4$ hartree per cell, the ratio $A_6h_*^2/(30A_4)$ is $0.002$, so leading order is adequate here.

The best amplitude depends on the path. Hydrostatic strain has $A_4=957$ hartree per cell, giving $h_*=0.0068$. Shear has $A_4=9.96$ and $h_*=0.0212$. One common amplitude would not be best for all three.

Three equally spaced points lose this accuracy if they all lie on one side of zero. Energies at $0,h,2h$ give

$$
\frac{E(2h)-2E(h)+E(0)}{h^2}
=A_2+A_3h+\frac7{12}A_4h^2+O(h^3),
$$

because $(8-2)/6=1$ and $(16-2)/24=7/12$. For uniaxial strain $A_3=-4.79$ hartree per cell. At $h=0.0133$ the two bias terms are $-0.0638$ and $+0.0066$, together $-0.057$; converged energies give $-0.058$. This is 13 percent of $A_2$ and about 60 times the symmetric bias at the same step. Along the shear path $A_3=0$, because a twofold rotation about the $y$ axis reverses $\eta_{yz}$.

## Better energies or a higher degree

Tighter self-consistency pays fully only if the amplitude is reduced as well. With the residual limit at $10^{-3}$ and $h$ left at $0.0133$, the simulated RMS error is $9.42\times10^{-4}$ hartree per cell: the noise has gone and the bias remains. Moving to the new optimum, $h=0.0042$, reduces it to $1.33\times10^{-4}$. This is the tenfold gain expected from $s^{1/2}$ when $s$ falls a hundredfold.

Alternatively, the quartic term can be fitted. With the original noise, $|b|=2.02\times10^4/1440=14.0$ hartree per cell and $\kappa s=8.53\times10^{-7}$ hartree, so

$$
h_*=\left[\frac12\left(\frac{8.53\times10^{-7}}{14.0}\right)^2\right]^{1/12}=0.059 .
$$

The predicted RMS error is $2.98\times10^{-4}$ hartree per cell, and the simulated one is $3.03\times10^{-4}$. This is more than four times better than three points, for five energies instead of three. If the two additional energies were instead spent on repeating the unstrained point, which has the largest weight, and the three values there were averaged, $\kappa^2$ would fall from 6 to $1+\frac43+1=\frac{10}3$. The best three-point error, proportional to $\kappa^{1/2}$, would then be multiplied by only $(5/9)^{1/4}=0.86$. The quartic gains by allowing a larger strain; using it at the old amplitude would raise the noise by $12.53/2.45=5.1$.

## Combining paths for $C_{12}$

From the hydrostatic and uniaxial curvatures,

$$
C_{12}=\frac{A_2^{h}-3A_2^{u}}{6V}.
$$

The biases keep their signs. If each path has its own unstrained energy, the two noises are independent and add in quadrature:

$$
{\rm RMS}^2=\frac1{36V^2}\left[(b_hh_h^2-3b_uh_u^2)^2
+\kappa^2s^2\left(h_h^{-4}+9h_u^{-4}\right)\right].
$$

At the separate optima, $b_hh_h^2=3.64\times10^{-3}$ and $3b_uh_u^2=2.82\times10^{-3}$ hartree per cell. Their difference gives a bias of $6.6\times10^{-7}$ hartree/bohr$^3$. Each path's noise equals its bias in size, so the combined noise is

$$
\frac{\sqrt{3.64^2+2.82^2}\times10^{-3}}{6\times207.46}
=3.70\times10^{-6}\ \text{hartree/bohr}^3 .
$$

The predicted total is $3.76\times10^{-6}$, and the simulated one is $3.89\times10^{-6}$. If one unstrained energy serves both paths, its error enters with the weight $6h_u^{-2}-2h_h^{-2}$ and partly cancels. The noise term in the bracket becomes $s^2\left[2h_h^{-4}+18h_u^{-4}+(6h_u^{-2}-2h_h^{-2})^2\right]$, which gives a noise of $2.2\times10^{-6}$ hartree/bohr$^3$ at these amplitudes, with one energy fewer. The numbers below refer to separate unstrained energies.

The biases largely cancel, so these amplitudes are not the best pair for $C_{12}$. If both are multiplied by $\lambda$, the balance is at $\lambda^4=3.70/0.66$, or $\lambda=1.54$. The leading-order error would fall to $2.2\times10^{-6}$ hartree/bohr$^3$, at the expense of $C_{11}$. A common factor is still not the best choice: for $h_h/h_u=\sqrt{3b_u/b_h}=0.447$ the leading bias vanishes, the leading-order error has no finite minimum, and the limit is set by higher-order terms and by how well $b_u$ and $b_h$ are known. The amplitudes should be chosen for the quantity that is wanted.

## The procedure without reference values

In practice $s$ and $A_4$ must come from noisy energies.

1. Repeat the unstrained calculation with different iteration histories and take the standard deviation as $s$.
2. On each path, compute five energies over a wide range $\pm H$ and obtain $A_4$ from a quartic fit.
3. Calculate $h_*$ and compute new energies at $-h_*,0,h_*$, all with the same convergence limits.
4. Form the constants and their predicted errors.

The pilot has its own truncation error. With spacing $d=H/2$, the fourth difference has weights $(1,-4,6,-4,1)$. Its sixth-order contribution, divided by $d^4$, is

$$
\frac{A_6d^2}{720}\left(2\cdot2^6-2\cdot4\right)=\frac{A_6d^2}{6}.
$$

For $H=0.08$ and uniaxial strain this adds $5.4$ to $A_4=63.6$ hartree per cell. The pilot returned $69.2$. Twenty repeats gave $s=6.1\times10^{-8}$ hartree. Both deviations lower the amplitude, yet the result of this draw, $0.0127$, is within 5 percent of the optimum. For Gaussian errors a standard deviation from 20 repeats scatters by about $1/\sqrt{2\cdot19}=16$ percent, or 4 percent in $h$, so another draw can miss by 10 percent. An amplitude of $0.9h_*$ raises the RMS error by only 4 percent.

One application used 20 repeats, 15 pilot energies and 9 production energies:

| | fitted (GPa) | reference (GPa) | error / predicted RMS |
|---|---|---|---|
| $C_{11}$ | 61.55 | 61.36 | 1.01 |
| $C_{12}$ | 34.40 | 34.41 | −0.12 |
| $C_{44}$ | 17.56 | 17.59 | −0.43 |

In atomic units the fitted values are $2.092\times10^{-3}$, $1.169\times10^{-3}$ and $5.97\times10^{-4}$ hartree/bohr$^3$. The predicted RMS errors are 0.3 to 0.4 percent of the constants.

## Errors the amplitude cannot balance

If the energy errors are correlated, with covariance matrix $S$, the variance becomes $\sum_{ij}w_iS_{ij}w_j/h^4$, and repeats at zero strain alone do not determine it. If the mean error varies smoothly as $\mu(\delta)$, the fit adds $\mu''(0)$ to the curvature as $h\to0$. No choice of small amplitude removes this term. Repeats at zero strain measure only the scatter due to the iteration history, which is the only noise in this model. In calculations on real materials, errors that change irregularly with strain, such as a changing number of plane waves at fixed cutoff, a real-space grid, or occupations at the Fermi surface of a metal, recur unchanged in every repeat and are missing from that $s$. They have to be estimated from the scatter of many strained energies about a smooth curve. If the atoms are not inversion centres, the internal coordinates must also be relaxed at each strain, and incomplete relaxation adds a further error.

In this crystal, which has a gap and a $k$-mesh that follows the strain, a coarse mesh acts in this way: it replaces the energy curve by another smooth curve. With the lattice constant held at $5.920$ bohr, the mesh of 10 points per axis changes the uniaxial curvature by $-0.009$ percent relative to 20 points, far below the 0.3 percent fitting error. That had to be established by changing the mesh; agreement among strain amplitudes could not have shown it. The numerical output gives the remaining values.

## Computed values

```
level 0.2, charging 0.1, hopping 0.04, repulsion 0.004 Ha
decays: hopping 3.0, repulsion 12.0; R0 5.0 bohr
k-mesh 10 per axis; runs per sample 3000
lattice constant 5.919893 bohr; cell volume 207.4634 bohr^3
site electron difference 1.66141; gap 0.23386 Ha
C11-C12: fit 9.16067542e-04, closed form 9.16067541e-04 Ha/bohr^3
residual limits: loose 1e-02, tight 1e-03 electrons
loose energy error: mean 2.0545e-07, s 6.8034e-08 Ha
tight energy error: s 6.7462e-10 Ha; s ratio 0.00992
kappa: three-point 2.44949, five-point 12.53440
uniaxial: A2 0.432698, A3 -4.7889, A4 63.644 Ha/cell
uniaxial: best three-point amplitude 0.013314
hydrostatic: A2 2.753979, A3 -55.0721, A4 956.634 Ha/cell
hydrostatic: best three-point amplitude 0.006762
shear: A2 0.124025, A3 -0.0000, A4 9.962 Ha/cell
shear: best three-point amplitude 0.021167
uniaxial scan: amplitude, predicted RMS, measured RMS (Ha/cell)
  0.006657  3.7679e-03  3.8339e-03
  0.009320  1.9732e-03  2.0170e-03
  0.013314  1.3295e-03  1.3284e-03
  0.018639  1.9041e-03  1.9054e-03
  0.026628  3.7679e-03  3.7972e-03
at best h: bias 9.4013e-04, noise 9.4013e-04 Ha/cell
one-sided bias: -5.7751e-02, formula -5.7177e-02 Ha/cell
false curvature: 2.3266e-03, formula 2.3181e-03 Ha/cell
uniaxial A6 20225.1 Ha/cell; five-point best h 0.059174
five-point RMS: predicted 2.9827e-04, measured 3.0328e-04 Ha/cell
tight SCF, old h 0.013314: measured RMS 9.4213e-04 Ha/cell
tight SCF, new h 0.004201: measured RMS 1.3308e-04 Ha/cell
C12 RMS: predicted 3.7612e-06, measured 3.8850e-06 Ha/bohr^3
C11 mesh error against 20 per axis: -0.00918 percent
pilot: reach 0.08, repeats 20, s 6.0815e-08 Ha
pilot uniaxial: A4 69.217 Ha/cell, h 0.012677
pilot hydrostatic: A4 1044.524 Ha/cell, h 0.006432
pilot shear: A4 10.317 Ha/cell, h 0.020403
C11: fitted 2.092013e-03, reference 2.085659e-03 Ha/bohr^3
C11: fitted 61.549, reference 61.362 GPa
C11: error 6.354e-06, predicted RMS 6.319e-06 Ha/bohr^3
C12: fitted 1.169150e-03, reference 1.169592e-03 Ha/bohr^3
C12: fitted 34.398, reference 34.411 GPa
C12: error -4.418e-07, predicted RMS 3.714e-06 Ha/bohr^3
C44: fitted 5.967681e-04, reference 5.978154e-04 Ha/bohr^3
C44: fitted 17.558, reference 17.588 GPa
C44: error -1.047e-06, predicted RMS 2.439e-06 Ha/bohr^3
```
